# Symmetrizing Second- and Third-Order Elastic Constants of Diamond-Structure Crystals

## What goes wrong without symmetrization

An elastic-constant calculation on a cubic crystal can return three different values for one quantity. In the example below, the raw entries for stretching along the three cube axes are 288.74, 292.63 and 293.91 GPa, and $C_{14}$, which should vanish, is 0.13 GPa. At third order, six entries that should agree run from −865 to −963 GPa. If one entry is copied into a stress simulation, the answer depends on which cube axis was called $x$.

The option to symmetrize elastic tensors replaces the raw tensor by its average over the crystal's rotations. For the diamond structure this leaves three second-order and six third-order constants. The option can also hide a wrong frame or a real loss of symmetry, so it helps to know what it does.

## What the input must be

Let $\eta$ be the Lagrangian strain, with Voigt components $\eta_1=\eta_{xx}$, $\eta_2=\eta_{yy}$, $\eta_3=\eta_{zz}$, $\eta_4=2\eta_{yz}$, $\eta_5=2\eta_{xz}$, $\eta_6=2\eta_{xy}$. The energy per reference volume is

$$\Phi=\tfrac12 C_{IJ}\eta_I\eta_J+\tfrac16 C_{IJK}\eta_I\eta_J\eta_K ,$$

summed over repeated indices. The reference state must itself be cubic: unstressed, as written here, or under pressure alone, which adds a term linear in $\eta$ to $\Phi$. As derivatives of an energy, the constants do not depend on the order of their indices, which leaves 21 and 56 independent entries.

Under a rotation $R$, every Cartesian index of the tensor is multiplied by $R$. In Voigt form,

$$C'_{IJK}=M_{IA}M_{JB}M_{KC}C_{ABC},$$

where $M$ is the matrix that takes the six components of a symmetric matrix $\sigma$ to those of $R\sigma R^T$. Second order has two factors of $M$.

Diamond belongs to class $m\bar3m$, with 48 operations. Some are combined with a fractional translation, but the energy density of a uniform strain, with the atoms relaxed, does not depend on position, so translations drop out. Inversion multiplies the tensors by $(-1)^4$ or $(-1)^6$, which is 1. The 24 proper rotations of the cube therefore suffice. Zincblende, class $\bar43m$, has the same constants, because its operations become these 24 rotations once inversion is ignored.

## Why the average is the right correction

Let $D(g)$ be the action of rotation $g$ on a tensor $T$, and define

$$P=\frac1{24}\sum_g D(g).$$

Applying a further rotation $h$ only reorders the sum, so $D(h)P=P$ and the result has cubic symmetry. Averaging this relation over $h$ gives $P^2=P$. Rotations preserve the inner product $\langle T,X\rangle$, the sum of products of all Cartesian components. Hence the transpose of $D(g)$ is $D(g^{-1})$, and summing over the group gives $P^T=P$.

Now let $X$ be any cubic tensor and write $T-X=(T-PT)+(PT-X)$. Since $PT-X$ is unchanged by $P$, the cross term is

$$\langle T-PT,\;P(PT-X)\rangle=\langle PT-P^2T,\;PT-X\rangle=0 .$$

Therefore $|T-X|^2=|T-PT|^2+|PT-X|^2$, which is smallest at $X=PT$. The option returns the nearest cubic tensor in the Cartesian norm.

## The three and six constants

A cube rotation permutes the axes and may reverse some of them. Give axis $i$ the sign $\epsilon_i=\pm1$. A shear index for the plane $jk$ then acquires $\epsilon_j\epsilon_k$, and indices 1, 2, 3 acquire no sign.

The twofold rotation about $z$ reverses indices 4 and 5; the one about $x$ reverses 5 and 6. An entry can survive only if the numbers of 4s, 5s and 6s in it are all even or all odd. Otherwise one of these rotations reverses its sign, and the terms of the average cancel in pairs.

- At second order, six entries with indices 1 to 3 survive, with 44, 55 and 66. The other 12 of 21 vanish.
- At third order, ten entries with indices 1 to 3 survive, nine with one such index and a repeated shear index, and 456. The other 36 of 56 vanish.

The survivors never change sign: a repeated shear index gives $(\epsilon_j\epsilon_k)^2=1$, and 456 gives $\epsilon_x^2\epsilon_y^2\epsilon_z^2=1$. Only the permutation of axes remains, and all six permutations occur. The group carries an entry to each of the $n$ entries in its list, itself included, equally often, $24/n$ times, so the projection is a plain average:

- $C_{11}$: 11, 22, 33
- $C_{12}$: 12, 13, 23
- $C_{44}$: 44, 55, 66
- $C_{111}$: 111, 222, 333
- $C_{112}$: 112, 113, 122, 133, 223, 233
- $C_{123}$: 123 alone
- $C_{144}$: 144, 255, 366
- $C_{155}$: 155, 166, 244, 266, 344, 355
- $C_{456}$: 456 alone

The point group must be the right one. Class 23 has no fourfold axes and permutes the axes only cyclically. The list for $C_{112}$ then splits into (112, 223, 133) and (113, 122, 233), and that for $C_{155}$ into (155, 266, 344) and (166, 244, 355). The counts become three and eight, so second-order constants cannot distinguish this class from diamond.

At the other extreme, averaging over all rotations treats the crystal as isotropic. The energy then depends only on the strain invariants $I_1,I_2,I_3$, of degrees 1, 2 and 3. The possible terms are $I_1^2,I_2$ at second order and $I_1^3,I_1I_2,I_3$ at third, so only two and three constants remain.

## When the constants come from stresses

The trace of a projection is the dimension of the space it keeps, so the average trace of $D(g)$ counts the constants. If $M$ has eigenvalues $\lambda_i$ and $\chi(g)=\sum_i\lambda_i$, its action on symmetric pairs has trace

$$\sum_{i\le j}\lambda_i\lambda_j=\tfrac12[\chi(g)^2+\chi(g^2)] .$$

A rotation by $\theta$ has trace $t=1+2c$, with $c=\cos\theta$, and its square has trace $1+2\cos2\theta=4c^2-1$. The same rule applied to $R$ gives $\chi=\frac12[(1+2c)^2+4c^2-1]=4c^2+2c$. This is 6 for the identity, 2 for the nine twofold rotations, and 0 for the eight threefold and six fourfold ones. The pair trace is 21 for the identity, $\frac12(4+6)=5$ for twofold, 0 for threefold and $\frac12(0+2)=1$ for fourfold rotations. The second-order count is $(21+9\cdot5+6\cdot1)/24=3$, as before.

Suppose now that $C_{IJK}$ is obtained as the second derivative of stress $I$ with respect to strains $J$ and $K$. The stress must be $\partial\Phi/\partial\eta_I$, the second Piola–Kirchhoff stress; a Cauchy stress has to be converted first. Numerical errors can break the exchange of $I$ with $J$. The trace is then $\chi$ times the pair trace, and the count is $(6\cdot21+9\cdot2\cdot5)/24=9$. With no exchange symmetry at all it is $(6^3+9\cdot2^3)/24=12$. The remedy is to average over the six orders of $I,J,K$ as well as over rotations.

## A worked case

The test crystal is a diamond lattice with cell edge 0.45 nm, bond length $r_0=0.1949$ nm and energy per primitive cell

$$U=\sum_{4\ \rm bonds}D\left(1-e^{-a(r-r_0)}\right)^2+2K\sum_{6\ \rm pairs}\left(\cos\theta+\tfrac13\right)^2 ,$$

with $D=2.0$ eV, $a=20$ nm$^{-1}$ and $K=1.5$ eV. The factor 2 counts the two atoms of the cell. All 21 and 56 derivatives were taken by finite differences, with the two sublattices free to shift. Independent Gaussian noise was then added, of standard deviation 2 GPa at second order and 30 GPa at third. The projection gives, for example,

$$C_{11}=\frac{288.74+292.63+293.91}{3}=291.76\ \text{GPa},$$

$$C_{112}=-\frac{865.45+892.85+932.28+962.62+950.71+937.09}{6}=-923.50\ \text{GPa}.$$

Averaging $n$ independent errors of standard deviation $\sigma$ leaves $\sqrt{n\sigma^2}/n=\sigma/\sqrt n$. In GPa:

| Constant | Noise-free | Projected | $\sigma/\sqrt n$ |
|---|---|---|---|
| $C_{11}$ | 289.9 | 291.8 | 1.2 |
| $C_{12}$ | 139.9 | 138.8 | 1.2 |
| $C_{44}$ | 111.0 | 112.3 | 1.2 |
| $C_{111}$ | −1330 | −1342 | 17 |
| $C_{112}$ | −930 | −924 | 12 |
| $C_{123}$ | −730 | −737 | 30 |
| $C_{144}$ | −102 | −149 | 17 |
| $C_{155}$ | −220 | −231 | 12 |
| $C_{456}$ | −49 | −76 | 30 |

$C_{144}$ misses by 48 GPa, nearly half its noise-free value and 2.8 times its expected scatter. For Gaussian noise, a miss this large somewhere among nine constants has a chance of about 5 %. Projection makes the tensor cubic; it does not make each constant accurate.

Among the 56 entries taken from the energy, $C_{123}$ and $C_{456}$ have no partners and gain nothing. When the noise is equal in all of these entries, as here, these two keep the largest expected absolute error. Constants taken from stresses differ: $C_{123}$ then comes as three separate numbers, from stress 1, 2 or 3, which the rotations exchange. For equal independent errors its scatter falls to $\sigma/\sqrt3$, and likewise for $C_{456}$.

Errors that respect the symmetry pass through untouched. With the sublattices held at their uniformly strained positions, $C_{44}$ is 206.6 GPa instead of 111.0 GPa, 86 % too high. That constraint has the full crystal symmetry, so the resulting tensor is perfectly cubic and no symmetry test can expose it.

## Reading the discarded part

The useful diagnostic is $|T-PT|/|T|$. Its expected size for pure noise follows from counting. A second-order tensor has 81 Cartesian components. The kept noise has mean square $\sigma^2$ times the number of components represented by one entry of each list: 1 for $C_{11}$, 2 for $C_{12}$, 4 for $C_{44}$. The discarded noise is therefore about $\sigma\sqrt{81-7}=17.2$ GPa. The noise-free tensor has norm

$$\sqrt{3C_{11}^2+6C_{12}^2+12C_{44}^2}=719\ \text{GPa},$$

so a ratio near 0.024 is expected. The example gave 0.017, at the low edge of the range for this noise: about 90 % of random error sets fall between 0.017 and 0.031, and 99 % stay below 0.035. A ratio above about 1.5 times the noise estimate already needs an explanation before the projected constants are used. A ratio below that does not show that the cell is cubic, because a real difference confined to a few entries is diluted in the norm.

One possible cause is a misaligned frame. Turn the crystal by $\delta$ about $z$, with $c=\cos\delta$, $s=\sin\delta$ and $A=C_{11}-C_{12}-2C_{44}$. Transforming each index gives

$$C'_{11}=(c^4+s^4)C_{11}+c^2s^2(2C_{12}+4C_{44})=C_{11}-\tfrac12A\sin^22\delta ,$$

using $c^4+s^4=1-2c^2s^2$ and $2cs=\sin2\delta$. $C'_{22}$ is the same and $C_{33}$ is unchanged, so the projected constant shifts by $-\frac13A\sin^22\delta$. The forbidden entry, however, is

$$C'_{16}=cs(c^2-s^2)A=\tfrac14A\sin4\delta\approx A\delta .$$

The damage is quadratic in $\delta$, while the warning is linear. Here $A=289.9-139.9-222.1=-72.1$ GPa. For the noise-free tensor, 1° shifts $C_{11}$ by 0.03 GPa and gives a ratio of 0.005; 2° gives 0.12 GPa and 0.010. At 5° the ratio reaches the noise level, 0.024, and the shift is 0.7 GPa, so in this example a tilt too small to stand out from the noise does little harm to $C_{11}$. The margin is thin: 10° gives a ratio of only 0.047 but a shift of 2.8 GPa, and 15° gives 0.067 and 6.0 GPa.

A 45° error, from taking face diagonals as axes, is different. Then $\sin4\delta=0$ and $C'_{16}$ vanishes, yet the projected $C_{11}$ is wrong by $-A/3=24$ GPa. The sign of this mistake is that $C'_{11}=C'_{22}=326$ GPa while $C_{33}=290$ GPa. The ratio $|T-PT|/|T|$ is 0.11 and does catch it. Check the spread within each list as well as the forbidden entries.

## Comparison with a real material

The parameters were chosen near cubic GaN, whose stiffnesses are very roughly 300, 150 and 150 GPa for $C_{11}$, $C_{12}$ and $C_{44}$. The model's $C_{44}$ is low, and none of its constants should be used as GaN data. GaN also has a piezoelectric response that diamond lacks. If a shear $\eta_4$ leaves the electric displacement at zero, the field is $E=-e_{14}\eta_4/(\varepsilon_r\varepsilon_0)$, and the stress $C_{44}\eta_4-e_{14}E$ raises $C_{44}$ by $e_{14}^2/(\varepsilon_r\varepsilon_0)$. With rough values $e_{14}=0.5$ C/m² and $\varepsilon_r=10$ this is 2.8 GPa, or 2.5 % of the model's $C_{44}$.

Strained films break the assumption of a cubic reference state. Take $\eta_1=\eta_2=0.01$ in the plane and a free surface along $z$. To leading order, zero normal stress requires $2C_{12}\eta_1+C_{11}\eta_3=0$, so $\eta_3=-0.00965$. Differentiating $\Phi$ twice gives

$$\frac{\partial^2\Phi}{\partial\eta_1^2}-\frac{\partial^2\Phi}{\partial\eta_3^2}=(C_{111}-C_{112})(\eta_1-\eta_3)=(-400)(0.01965)\approx-7.9\ \text{GPa},$$

which is 2.7 % of $C_{11}$. These derivatives still refer to the unstrained cell. For $I=1,2,3$, a further strain $\eta'_I$ measured from the strained cell changes $\eta_I$ by $(1+2\eta_I)\eta'_I$, so the constants about the strained cell carry an extra factor $(1+2\eta_I)^2$. To first order this adds $4C_{11}(\eta_1-\eta_3)\approx23$ GPa, and the difference becomes about $+15$ GPa. The change of reference volume is a common factor and does not alter this difference at first order. Evaluated without expansion, the model gives $+14$ GPa. These are energy derivatives about a cell that carries an in-plane stress of 2.9 GPa; coefficients taken from the change of Cauchy stress differ by that stress in addition, about $+17$ GPa.

The difference is physical, and cubic symmetrization would erase it. The ratio $|T-PT|/|T|$ gives little warning. It is 0.017 for the noise-free tensor of this cell, and with 2 GPa of noise it exceeds 0.036 in only about 8 % of random error sets. The spread within the $C_{11}$ list does show the difference: 14 GPa between the mean of 11 and 22 and the entry 33, against an expected scatter of $\sigma\sqrt{3/2}=2.4$ GPa. For constants evaluated about such a strained cell, choose the tetragonal group of that cell. Alternatively, symmetrize the constants of the unstrained crystal and rebuild those of the strained cell. With stretches $s_i=\sqrt{1+2\eta_i}$ along the axes, take $C_{IJ}+C_{IJK}\eta_K$, multiply by $s_js_k$ for each Voigt index that stands for the pair $jk$, shear indices included, and divide by the volume ratio $s_1s_2s_3$, here 1.010. For the individual constants all of these factors matter at first order.

## Choosing the setting

- Turn cubic symmetrization on when the reference cell is cubic, its axes are the tensor's axes, and the structure is relaxed.
- Symmetrize over index order as well if third-order constants come from stresses. The two averages commute, but the short lists above assume the index average has been done.
- Keep the raw tensor. Compare the discarded part, and the spread within each list, with the estimated numerical noise.
- Turn it off, or choose a lower group, for cells strained out of cubic shape and for supercells whose defects or atomic order represent a real lowering of the material's symmetry.
